# Why Mott-Schottky plots extrapolate to the built-in potential minus kT/e: verification in Python

```python
"""
Result under test: for a depleted n-type semiconductor the straight part of
1/C^2 against bias V extrapolates to V_bi - kT/e, because of the electron tail
at the depletion edge.
Symbols: V_T = kT/e; y = band bending / V_T (zero in the bulk); y_s = its value
at the contact; L_D = sqrt(eps V_T/(e N_D)); lengths in the solver are in L_D,
charge per area in e N_D L_D, capacitance per area in eps/L_D.
"tail" = 1 - (net charge density)/(e N_D), a function of y; it is exp(-y) for
ionised donors and Boltzmann electrons.
The solver discretises Poisson's equation; it uses no integrated formula.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import gamma

MESH = 0.02


def boltzmann(y):
    return np.exp(-y)


def boltzmann_slope(y):
    return -np.exp(-y)


def solve_profile(y_s, tail=boltzmann, slope=boltzmann_slope, h=MESH):
    """Newton solution of y'' = 1 - tail(y), y(0) = y_s, y(far) = 0."""
    edge = np.sqrt(2 * y_s)
    x = h * np.arange(int((edge + 25) / h) + 1)
    y = np.where(x < edge, 0.5 * (edge - x) ** 2, 0.0)
    y[0], y[-1] = y_s, 0.0
    for _ in range(200):
        inner = y[1:-1]
        s = slope(inner)
        bands = np.full((3, inner.size), -1 / h**2)
        bands[1] = 2 / h**2 - s
        rhs = -s * inner - (1 - tail(inner))
        rhs[0] += y_s / h**2
        new = solve_banded((1, 1), bands, rhs)
        change = np.max(np.abs(new - inner))
        y[1:-1] = new
        if change < 1e-6:
            return x, y
    raise RuntimeError("Newton iteration did not converge")


def charge(y_s, tail=boltzmann, slope=boltzmann_slope, h=MESH):
    x, y = solve_profile(y_s, tail, slope, h)
    return np.trapezoid(1 - tail(y), x) if hasattr(np, "trapezoid") \
        else np.trapz(1 - tail(y), x)


def capacitance(y_s, tail=boltzmann, slope=boltzmann_slope, h=MESH):
    d = 0.005 * y_s
    return (charge(y_s + d, tail, slope, h)
            - charge(y_s - d, tail, slope, h)) / (2 * d)


def fitted_shift(tail=boltzmann, slope=boltzmann_slope, h=MESH):
    """Band bending (in V_T) at which the fitted line of 1/C^2 is zero."""
    ys = np.array([40.0, 100.0, 200.0, 400.0])
    inv2 = [capacitance(v, tail, slope, h) ** -2 for v in ys]
    a, b = np.polyfit(ys, inv2, 1)
    return -b / a


def fermi(order, eta):
    """Fermi-Dirac integral, normalised to exp(eta) in the dilute limit."""
    s = np.linspace(0, 9, 601)
    eta = np.atleast_1d(eta)[:, None]
    f = 2 * s ** (2 * order + 1) / (1 + np.exp(s**2 - eta))
    return f.sum(axis=1) * (s[1] - s[0]) / gamma(order + 1)


# ---- full capacitance formula, from near flat band to depletion
def inv_c2_formula(y):
    return 2 * (y - 1 + np.exp(-y)) / (1 - np.exp(-y)) ** 2


for y_test in (0.05, 0.5, 1.0, 3.0, 10.0, 40.0):
    numeric = capacitance(y_test) ** -2
    assert abs(numeric / inv_c2_formula(y_test) - 1) < 1e-3, y_test
flat_ratio = capacitance(0.01)
assert abs(flat_ratio - 1) < 5e-3      # the limit is approached linearly in y

# ---- change the tail: the shift must follow its area in potential
shift_boltz = fitted_shift()
assert abs(shift_boltz - 1) < 3e-3
shift_coarse = fitted_shift(h=2 * MESH)
shift_fine = fitted_shift(h=MESH / 2)

eta_deg = 2.0
y_tab = np.linspace(0, 40, 1601)
fd_spline = CubicSpline(y_tab, fermi(0.5, eta_deg - y_tab) / fermi(0.5, eta_deg))
fd_deriv = fd_spline.derivative()
shift_fd = fitted_shift(lambda y: fd_spline(np.clip(y, 0, 40)),
                        lambda y: fd_deriv(np.clip(y, 0, 40)))
pressure_fd = (fermi(1.5, eta_deg) / fermi(0.5, eta_deg))[0]
assert abs(shift_fd - pressure_fd) < 3e-3


def frozen_shift(r):
    return 1 / (1 + r) + np.log(1 + r)


r_test = 3.0     # neutral donors / ionised donors in the bulk


def frozen_tail(y):
    q = np.exp(-y)
    return q / (1 + r_test) + r_test * q / (1 + r_test * q)


def frozen_slope(y):
    q = np.exp(-y)
    return -q / (1 + r_test) - r_test * q / (1 + r_test * q) ** 2


shift_frozen = fitted_shift(frozen_tail, frozen_slope)
assert abs(shift_frozen - frozen_shift(r_test)) < 3e-3

# ---- worked example: metal on n-type 4H-SiC, rough typical parameters
T, eps_r, barrier = 300.0, 10.0, 1.2
N_D, N_c = 1e22, 1.7e25                       # m^-3
donor_depth, mass, breakdown = 0.10, 0.4, 2.5  # eV, m_e, MV/cm
e, eps = sc.e, eps_r * sc.epsilon_0
V_T = sc.k * T / e
V_n = V_T * np.log(N_c / N_D)
V_bi = barrier - V_n
L_D = np.sqrt(eps * V_T / (e * N_D))
c_unit = eps / L_D * 100                      # uF/cm^2
bias = np.array([0.0, -2.0, -4.0, -6.0, -8.0, -10.0])
bend = (V_bi - bias) / V_T
C = np.array([capacitance(v) for v in bend]) * c_unit
line_slope, line_const = np.polyfit(bias, C**-2, 1)
V_0 = -line_const / line_slope
C_si = C / 100
N_fit = -2 / (e * eps * np.polyfit(bias, C_si**-2, 1)[0])
assert abs((V_bi - V_0) / V_T - 1) < 5e-3
assert abs(N_fit / N_D - 1) < 1e-3

# ---- the tail at zero bias as a neutral double layer
x, y = solve_profile(bend[0])
n_spl = CubicSpline(x, boltzmann(y))
m_spl = CubicSpline(x, x * boltzmann(y))
end = x[-1]
W = end - float(n_spl.integrate(0, end))
spilled = float(n_spl.integrate(0, W))
bared = (end - W) - float(n_spl.integrate(W, end))
x_in = float(m_spl.integrate(0, W)) / spilled
x_out = ((end**2 - W**2) / 2 - float(m_spl.integrate(W, end))) / bared
dipole = spilled * (x_out - x_in)
assert abs(dipole - 1) < 3e-3

# ---- the tail moves rigidly with the edge; added charge is centred at W
x2, y2 = solve_profile(bend[-1])
n2_spl = CubicSpline(x2, boltzmann(y2))
W2 = x2[-1] - float(n2_spl.integrate(0, x2[-1]))
u = np.linspace(-6, 12, 400)
rigid_error = np.max(np.abs(n_spl(W + u) - n2_spl(W2 + u)))
assert rigid_error < 3e-4
xa, ya = solve_profile(bend[0] * 0.995)
xb, yb = solve_profile(bend[0] * 1.005)
m = min(xa.size, xb.size)
added = boltzmann(ya[:m]) - boltzmann(yb[:m])
centroid = np.sum(xa[:m] * added) / np.sum(added)
assert abs(centroid / W - 1) < 1e-3

# ---- force balance at zero bias, in Pa
Q0 = charge(bend[0]) * e * N_D * L_D
stress = Q0**2 / (2 * eps)
pull = e * N_D * V_bi
pressure = N_D * sc.k * T
assert abs((pull - stress) / pressure - 1) < 5e-3

# ---- sizes of neglected effects
deg_excess = (fermi(1.5, np.log(N_D / N_c)) / fermi(0.5, np.log(N_D / N_c)))[0] - 1
n_1 = N_c / 2 * np.exp(-donor_depth / V_T)
n_b = (np.sqrt(1 + 4 * N_D / n_1) - 1) * n_1 / 2
r = n_b / n_1
field = np.array([charge(bend[0]), charge(bend[-1])]) * V_T / L_D
image = np.sqrt(e * field / (4 * np.pi * eps))
E_00 = sc.hbar / 2 * np.sqrt(N_D / (mass * sc.m_e * eps))


def gradient_intercept(a):
    """Sharp-edge intercept minus V_bi for N = N_D (1 + a x)."""
    w = np.linspace(0, 2e-6, 200001)
    psi = e * N_D / eps * (w**2 / 2 + a * w**3 / 3)
    p = np.polyfit(bias, (np.interp(V_bi - bias, psi, w) * 1e6) ** 2, 1)
    return -p[1] / p[0] - V_bi


assert abs(gradient_intercept(0.0)) < 1e-6
grad_up, grad_down = gradient_intercept(1e4), gradient_intercept(-1e4)

nm = 1e9 * L_D
print(f"Inputs (rough): T {T:.0f} K, eps_r {eps_r:.0f}, barrier {barrier:.2f} eV")
print(f"Inputs (rough): N_D {N_D/1e6:.1e} cm^-3, N_c {N_c/1e6:.1e} cm^-3")
print(f"kT/e                              {1e3*V_T:.2f} mV")
print(f"(E_c - E_F)/e in the bulk         {V_n:.4f} V")
print(f"built-in potential V_bi           {V_bi:.4f} V")
print(f"Debye length L_D                  {nm:.2f} nm")
print(f"flat-band capacitance eps/L_D     {c_unit:.4f} uF/cm^2")
print("bias (V), C (uF/cm^2), 1/C^2 (cm^4/uF^2), from the solved profiles:")
for v, c in zip(bias, C):
    print(f"  {v:6.1f}  {c:.6f}  {c**-2:.2f}")
print(f"slope of fitted line              {line_slope:.2f} cm^4/uF^2 per V")
print(f"intercept of fitted line          {V_0:.4f} V")
print(f"V_bi - intercept                  {1e3*(V_bi-V_0):.2f} mV")
print(f"N_D from the slope                {N_fit/1e6:.4e} cm^-3")
print(f"shift/(kT/e), mesh 0.04 L_D       {shift_coarse:.5f}")
print(f"shift/(kT/e), mesh 0.02 L_D       {shift_boltz:.5f}")
print(f"shift/(kT/e), mesh 0.01 L_D       {shift_fine:.5f}")
print(f"mesh halving moves intercept by   {1e3*V_T*abs(shift_fine-shift_boltz):.4f} mV")
print(f"edge W at 0 V                     {W*nm:.1f} nm")
print(f"edge W at -10 V                   {W2*nm:.1f} nm")
print(f"centroid of added charge at 0 V   {centroid*nm:.1f} nm")
print(f"n/N_D at the edge W               {float(n_spl(W)):.4f}")
print(f"electrons spilled inside W        {spilled*N_D*L_D/1e4:.3e} cm^-2")
print(f"donor charges bared outside W     {bared*N_D*L_D/1e4:.3e} cm^-2")
print(f"distance between their centroids  {(x_out-x_in)*nm:.2f} nm")
print(f"potential step of double layer    {1e3*dipole*V_T:.2f} mV")
print(f"tail change 0 to -10 V (mesh error) {rigid_error:.1e} of N_D")
print(f"pull on donors e N_D V_bi         {pull:.1f} Pa")
print(f"field stress at contact, 0 V      {stress:.1f} Pa")
print(f"bulk electron pressure N_D kT     {pressure:.1f} Pa")
for yy in (3.0, 5.0, 10.0):
    ex = inv_c2_formula(yy) / (2 * (yy - 1)) - 1
    print(f"1/C^2 above line at bending {yy:4.0f} kT/e  {100*ex:.3f} %")
print(f"Fermi tail, eta=2: shift/(kT/e)   {shift_fd:.4f}, pressure {pressure_fd:.4f}")
print(f"frozen tail, r=3, donors follow the signal: shift/(kT/e) {shift_frozen:.4f}, "
      f"formula {frozen_shift(r_test):.4f}")
print(f"degeneracy adds to shift          {1e3*V_T*deg_excess:.4f} mV")
print(f"donor level (rough) {donor_depth:.2f} eV: ionised {100*n_b/N_D:.1f} %, r {r:.4f}")
print(f"  it adds to shift, if donors follow the signal {1e3*V_T*(frozen_shift(r)-1):.4f} mV")
print(f"  it lowers V_bi by               {1e3*V_T*np.log(N_D/n_b):.2f} mV")
print(f"doping +1 % per um moves intercept {1e3*grad_up:+.1f} mV")
print(f"doping -1 % per um moves intercept {1e3*grad_down:+.1f} mV")
print(f"10 % higher N_c lowers V_bi by    {1e3*V_T*np.log(1.1):.2f} mV")
print(f"peak field at 0 V, -10 V          {field[0]/1e8:.4f}, {field[1]/1e8:.4f} MV/cm")
print(f"breakdown field (rough input)     {breakdown:.1f} MV/cm")
print(f"image lowering (static eps_r) at 0 V, -10 V {1e3*image[0]:.1f}, {1e3*image[1]:.1f} meV")
print(f"tunnelling energy E_00 (m={mass} m_e) {1e3*E_00:.2f} meV")
print(f"n/N_D at the contact, 0 V         {np.exp(-bend[0]):.1e}")
print(f"kT/e at 500 K                     {1e3*sc.k*500/e:.2f} mV")
print("finished without a failed check")
```

Output:

```
Inputs (rough): T 300 K, eps_r 10, barrier 1.20 eV
Inputs (rough): N_D 1.0e+16 cm^-3, N_c 1.7e+19 cm^-3
kT/e                              25.85 mV
(E_c - E_F)/e in the bulk         0.1923 V
built-in potential V_bi           1.0077 V
Debye length L_D                  37.80 nm
flat-band capacitance eps/L_D     0.2343 uF/cm^2
bias (V), C (uF/cm^2), 1/C^2 (cm^4/uF^2), from the solved profiles:
     0.0  0.026878  1384.25
    -2.0  0.015423  4203.92
    -4.0  0.011932  7023.59
    -6.0  0.010079  9843.25
    -8.0  0.008887  12662.92
   -10.0  0.008037  15482.59
slope of fitted line              -1409.83 cm^4/uF^2 per V
intercept of fitted line          0.9819 V
V_bi - intercept                  25.85 mV
N_D from the slope                1.0000e+16 cm^-3
shift/(kT/e), mesh 0.04 L_D       0.99995
shift/(kT/e), mesh 0.02 L_D       1.00000
shift/(kT/e), mesh 0.01 L_D       1.00001
mesh halving moves intercept by   0.0003 mV
edge W at 0 V                     329.4 nm
edge W at -10 V                   1101.7 nm
centroid of added charge at 0 V   329.4 nm
n/N_D at the edge W               0.5491
electrons spilled inside W        2.060e+10 cm^-2
donor charges bared outside W     2.060e+10 cm^-2
distance between their centroids  69.34 nm
potential step of double layer    25.85 mV
tail change 0 to -10 V (mesh error) 1.4e-10 of N_D
pull on donors e N_D V_bi         1614.5 Pa
field stress at contact, 0 V      1573.1 Pa
bulk electron pressure N_D kT     41.4 Pa
1/C^2 above line at bending    3 kT/e  13.511 %
1/C^2 above line at bending    5 kT/e  1.532 %
1/C^2 above line at bending   10 kT/e  0.010 %
Fermi tail, eta=2: shift/(kT/e)   1.4752, pressure 1.4752
frozen tail, r=3, donors follow the signal: shift/(kT/e) 1.6363, formula 1.6363
degeneracy adds to shift          0.0027 mV
donor level (rough) 0.10 eV: ionised 94.9 %, r 0.0534
  it adds to shift, if donors follow the signal 0.0344 mV
  it lowers V_bi by               1.35 mV
doping +1 % per um moves intercept +10.8 mV
doping -1 % per um moves intercept -10.9 mV
10 % higher N_c lowers V_bi by    2.46 mV
peak field at 0 V, -10 V          0.0596, 0.1994 MV/cm
breakdown field (rough input)     2.5 MV/cm
image lowering (static eps_r) at 0 V, -10 V 29.3, 53.6 meV
tunnelling energy E_00 (m=0.4 m_e) 0.93 meV
n/N_D at the contact, 0 V         1.2e-17
kT/e at 500 K                     43.09 mV
finished without a failed check
```
